# Spinning limit and sensitivity of a 0.7 mm magic-angle rotor: verification in Python

```python
"""Spinning limit and sensitivity of a magic-angle-spinning rotor.
Result under test: rim speed v = pi*d*f is capped by the drive-jet speed and by
hoop stress k*rho*v^2 = S, so f_max ~ 1/d; volume ~ d^3 and, for a scaled coil
with thin skin depth and dominant coil noise, signal-to-noise ~ d^2.
d: outer diameter, f: spinning frequency, rho: wall density, S: working stress,
x: inner/outer radius, k: dimensionless hoop factor. All quantities in SI units.
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from numpy.polynomial.legendre import leggauss
from scipy.constants import R as gas_constant, mu_0, pi
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import jve

# Chosen inputs
diameter, spin = 0.7e-3, 111e3
gamma, molar_mass, temperature = 1.4, 0.028, 293.0
rho_wall, rho_fill, poisson, ratio = 6000.0, 1200.0, 0.3, 0.7
working_stresses = (500e6, 1000e6)
larmor, resistivity = 400e6, 1.7e-8


def hoop_factors(x, fill=rho_fill):
    wall = ((3 - 2*poisson) + (1 - 2*poisson)*x**2) / (4*(1 - poisson))
    load = fill/(2*rho_wall) * x**2*(1 + x**2)/(1 - x**2)
    return wall, load


def elastic_stress(d, x, f, fill, caps=True):
    """Minimise potential energy; return radial, hoop, axial stress, inner to outer."""
    b, a, omega, order, modulus = d/2, x*d/2, 2*pi*f, 12, 2e11
    lam = modulus*poisson/((1 + poisson)*(1 - 2*poisson))
    shear = modulus/(2*(1 + poisson))
    stiffness = lam*np.ones((3, 3)) + 2*shear*np.eye(3)

    def basis(r):
        s = (2*r - a - b)/(b - a)
        u = b*cheb.chebvander(s, order)
        slope = cheb.chebvander(s, order - 1) @ cheb.chebder(np.eye(order + 1))
        strain = np.zeros((len(r), 3, order + 2))
        strain[:, 0, :-1] = 2*b*slope/(b - a)
        strain[:, 1, :-1] = u/r[:, None]
        strain[:, 2, -1] = 1.0
        return u, strain

    nodes, weights = leggauss(40)
    r = (a + b)/2 + (b - a)/2*nodes
    w = weights*(b - a)/2*r
    u, strain = basis(r)
    matrix = np.einsum('p,pic,ij,pjd->cd', w, strain, stiffness, strain)
    # Fluid pressure found by integrating the centrifugal force numerically
    rf, wf = a*(nodes + 1)/2, weights*a/2
    pressure = np.sum(wf*fill*omega**2*rf)
    # Cap force/(2 pi): exchange the order of the radial integrations
    cap_force = np.sum(wf*fill*omega**2*rf*rf**2/2)
    cap_force = pressure*a**2/2 - cap_force
    # The integral above is of p(r)*r dr by parts
    force = np.zeros(order + 2)
    force[:-1] = (w*rho_wall*omega**2*r) @ u
    force[:-1] += pressure*a*basis(np.array([a]))[0][0]
    force[-1] = cap_force if caps else 0.0
    solution = np.linalg.solve(matrix, force)
    grid = np.linspace(a, b, 101)
    return np.einsum('ij,pjc,c->pi', stiffness, basis(grid)[1], solution)


# Rim speed from the displacement of a rim point
rim = pi*diameter*spin
dt = 1e-5/spin
point = diameter/2*np.exp(2j*pi*spin*np.array([-dt, dt]))
assert abs(abs(point[1] - point[0])/(2*dt)/rim - 1) < 1e-7

# Sound speed from the adiabat, and throat speed from maximum mass flux
sound = np.sqrt(gamma*gas_constant*temperature/molar_mass)
throat = sound*np.sqrt(2/(gamma + 1))
p0 = 1e5
density0 = p0*molar_mass/(gas_constant*temperature)
h = 1e-5
slope = p0*((1 + h)**gamma - (1 - h)**gamma)/(2*h*density0)
assert abs(np.sqrt(slope)/sound - 1) < 1e-7
heat_capacity = gamma/(gamma - 1)*gas_constant/molar_mass


def jet_speed(pressure_ratio):
    cooled = temperature*pressure_ratio**((gamma - 1)/gamma)
    return np.sqrt(2*heat_capacity*(temperature - cooled))


best = minimize_scalar(lambda q: -q**(1/gamma)*jet_speed(q),
                       bounds=(0.05, 0.999), method='bounded',
                       options={'xatol': 1e-10})
assert abs(jet_speed(best.x)/throat - 1) < 1e-5

# Gas parcels hitting a heavy blade: sticking and perfectly rebounding cases
for restitution in (0.0, 1.0):
    blade, parcel_mass = 0.0, 0.01
    for _ in range(3000):
        # Solve momentum conservation and the relative-speed condition
        after = np.linalg.solve([[1.0, parcel_mass], [1.0, -1.0]],
                                [blade + parcel_mass*throat,
                                 restitution*(throat - blade)])
        blade = after[0]
    assert abs(blade/throat - 1) < 1e-8

# Hoop stress: energy minimisation against the closed expression
for x, fill in ((0.5, 0.0), (ratio, rho_fill), (0.85, rho_fill)):
    stress = elastic_stress(diameter, x, spin, fill)
    predicted = sum(hoop_factors(x, fill))*rho_wall*rim**2
    assert abs(stress[0, 1]/predicted - 1) < 1e-6
    assert stress[0, 1] >= stress.max()*(1 - 1e-9)
    uncapped = elastic_stress(diameter, x, spin, fill, caps=False)
    assert abs(uncapped[0, 1]/stress[0, 1] - 1) < 1e-6
thin = elastic_stress(diameter, 0.99, spin, 0.0)[0, 1]
assert abs(thin/(rho_wall*rim**2) - 1) < 0.005

# Powder pressure with hoop pressure q times the radial pressure
for q in (0.0, 0.5, 1.0):
    run = solve_ivp(lambda r, y: q*y/r + r**2, (1e-4, 1.0), [0.0],
                    rtol=1e-9, atol=1e-14)
    assert abs(run.y[0, -1]*(3 - q) - 1) < 1e-5

# Strength ceilings, tested on different rotor sizes
wall_factor, fill_factor = hoop_factors(ratio)
factor = wall_factor + fill_factor
strength_speeds = [np.sqrt(s/(factor*rho_wall)) for s in working_stresses]
for size in (0.7e-3, 3.2e-3):
    for limit, speed in zip(working_stresses, strength_speeds):
        value = elastic_stress(size, ratio, speed/(pi*size), rho_fill)[0, 1]
        assert abs(value/limit - 1) < 1e-6


def coil(d, frequency):
    """Six-turn scaled coil: sample volume, mean field/current, resistance, S/N."""
    radius, wire = 0.6*d, 0.06*d
    turns = d*((np.arange(6) + 0.5)/3 - 1)
    nr, wr = leggauss(8)
    nz, wz = leggauss(16)
    inner = ratio*d/2
    r = inner*(nr + 1)/2
    z = d*nz
    volume_weights = (wr*inner/2*2*pi*r)[:, None]*(wz*d)[None, :]
    phi = 2*pi*np.arange(240)/240
    rr, zz = r[:, None, None, None], z[None, :, None, None]
    zt, ph = turns[None, None, :, None], phi[None, None, None, :]
    distance2 = rr**2 + radius**2 - 2*rr*radius*np.cos(ph) + (zz - zt)**2
    element = radius*(radius - rr*np.cos(ph))/distance2**1.5
    field = mu_0/(4*pi)*element.sum(axis=(2, 3))*2*pi/240
    volume = volume_weights.sum()
    received = np.sum(volume_weights*field)
    skin = np.sqrt(resistivity/(pi*frequency*mu_0))
    k = (1 - 1j)/skin
    per_length = resistivity*k/(2*pi*wire)*jve(0, k*wire)/jve(1, k*wire)
    resistance = per_length.real*6*2*pi*radius
    return volume, received/volume, resistance, received/np.sqrt(resistance), skin


sizes = np.array([0.7e-3, 1.3e-3, 3.2e-3])
coils = [coil(d, larmor) for d in sizes]
span = np.log(sizes[2]/sizes[0])
exponent = np.log(coils[2][3]/coils[0][3])/span
assert abs(exponent - 2) < 0.03      # finite skin depth gives a small correction
assert abs(np.log(coils[2][0]/coils[0][0])/span - 3) < 1e-9
slow = [coil(d, 1e3)[3] for d in (sizes[0], sizes[2])]
slow_exponent = np.log(slow[1]/slow[0])/span
assert abs(slow_exponent - 2.5) < 0.01

# Averaging N scans must reduce random noise by sqrt(N)
noise = np.random.default_rng(4).normal(size=(20000, 16)).mean(axis=1)
assert abs(noise.std()*4 - 1) < 0.03

print(f"Rotor diameter: {diameter*1e3:.1f} mm; spinning: {spin/1e3:.0f} kHz")
print(f"Rim speed: {rim:.1f} m/s")
print(f"Nitrogen: gamma {gamma:.1f}, M {molar_mass:.3f} kg/mol, "
      f"T {temperature:.0f} K")
print(f"Sound speed: {sound:.1f} m/s; rim/sound: {rim/sound:.3f}")
print(f"Nozzle throat speed: {throat:.1f} m/s; rim/throat: {rim/throat:.3f}")
print(f"Frequency at rim = sound speed: {sound/(pi*diameter)/1e3:.1f} kHz")
print(f"Frequency at rim = throat speed: {throat/(pi*diameter)/1e3:.1f} kHz")
print(f"Wall density: {rho_wall:.0f} kg/m^3; filling: {rho_fill:.0f} kg/m^3")
print(f"Poisson ratio: {poisson:.1f}; inner/outer radius: {ratio:.2f}")
print(f"Thin-ring hoop stress: {rho_wall*rim**2/1e6:.1f} MPa")
print(f"Hoop factors: wall {wall_factor:.4f}, filling {fill_factor:.4f}, "
      f"total {factor:.4f}")
print(f"Hoop stress from wall: {wall_factor*rho_wall*rim**2/1e6:.1f} MPa")
print(f"Hoop stress from filling: {fill_factor*rho_wall*rim**2/1e6:.1f} MPa")
print(f"Total hoop stress, formula: {factor*rho_wall*rim**2/1e6:.1f} MPa")
numeric = elastic_stress(diameter, ratio, spin, rho_fill)[0, 1]
print(f"Total hoop stress, energy minimisation: {numeric/1e6:.1f} MPa")
print(f"Total hoop factor at radius ratio 0.85: {sum(hoop_factors(0.85)):.3f}")
for limit, speed in zip(working_stresses, strength_speeds):
    print(f"Working stress {limit/1e6:.0f} MPa: rim limit {speed:.1f} m/s, "
          f"frequency limit {speed/(pi*diameter)/1e3:.1f} kHz")
    binding = "strength" if speed < throat else "gas jet"
    print(f"  Lower ceiling for a jet at throat speed: {binding}, "
          f"{min(speed, throat)/(pi*diameter)/1e3:.1f} kHz")
print("Same-shape rotors at the same rim speed (sample length = 2 diameters):")
for d, data in zip(sizes, coils):
    print(f"  d {d*1e3:.1f} mm: spin {rim/(pi*d)/1e3:.1f} kHz, "
          f"volume {data[0]*1e9:.3f} microlitre")
for d in sizes[1:]:
    scale = diameter/d
    print(f"0.7 mm relative to {d*1e3:.1f} mm: volume {scale**3:.4f}, "
          f"S/N {scale**2:.4f}")
    print(f"  S/N per volume {1/scale:.2f}, averaging time {scale**-4:.1f}")
print(f"Coil test: {larmor/1e6:.0f} MHz, resistivity {resistivity:.1e} ohm m, "
      f"skin depth {coils[0][4]*1e6:.2f} micrometre")
for d, data in zip(sizes, coils):
    print(f"  d {d*1e3:.1f} mm: mean field/current {data[1]*1e3:.3f} mT/A, "
          f"resistance {data[2]:.4f} ohm")
print(f"Computed S/N, 0.7 mm relative to 3.2 mm: {coils[0][3]/coils[2][3]:.4f}")
print(f"Computed S/N exponent, thin skin: {exponent:.3f}")
print(f"Computed S/N exponent, current filling wire: {slow_exponent:.3f}")
print("PASS")
```

Output:

```
Rotor diameter: 0.7 mm; spinning: 111 kHz
Rim speed: 244.1 m/s
Nitrogen: gamma 1.4, M 0.028 kg/mol, T 293 K
Sound speed: 349.0 m/s; rim/sound: 0.699
Nozzle throat speed: 318.6 m/s; rim/throat: 0.766
Frequency at rim = sound speed: 158.7 kHz
Frequency at rim = throat speed: 144.9 kHz
Wall density: 6000 kg/m^3; filling: 1200 kg/m^3
Poisson ratio: 0.3; inner/outer radius: 0.70
Thin-ring hoop stress: 357.5 MPa
Hoop factors: wall 0.9271, filling 0.1432, total 1.0703
Hoop stress from wall: 331.5 MPa
Hoop stress from filling: 51.2 MPa
Total hoop stress, formula: 382.6 MPa
Total hoop stress, energy minimisation: 382.6 MPa
Total hoop factor at radius ratio 0.85: 1.409
Working stress 500 MPa: rim limit 279.0 m/s, frequency limit 126.9 kHz
  Lower ceiling for a jet at throat speed: strength, 126.9 kHz
Working stress 1000 MPa: rim limit 394.6 m/s, frequency limit 179.4 kHz
  Lower ceiling for a jet at throat speed: gas jet, 144.9 kHz
Same-shape rotors at the same rim speed (sample length = 2 diameters):
  d 0.7 mm: spin 111.0 kHz, volume 0.264 microlitre
  d 1.3 mm: spin 59.8 kHz, volume 1.691 microlitre
  d 3.2 mm: spin 24.3 kHz, volume 25.221 microlitre
0.7 mm relative to 1.3 mm: volume 0.1561, S/N 0.2899
  S/N per volume 1.86, averaging time 11.9
0.7 mm relative to 3.2 mm: volume 0.0105, S/N 0.0479
  S/N per volume 4.57, averaging time 436.7
Coil test: 400 MHz, resistivity 1.7e-08 ohm m, skin depth 3.28 micrometre
  d 0.7 mm: mean field/current 4.103 mT/A, resistance 0.3234 ohm
  d 1.3 mm: mean field/current 2.209 mT/A, resistance 0.3175 ohm
  d 3.2 mm: mean field/current 0.897 mT/A, resistance 0.3135 ohm
Computed S/N, 0.7 mm relative to 3.2 mm: 0.0471
Computed S/N exponent, thin skin: 2.010
Computed S/N exponent, current filling wire: 2.500
PASS
```
